# Remanent polarization in elementary charges, compared with an inversion density: test program

```python
"""
Result under test: a remanent polarization P_r corresponds to N_P = P_r/e
elementary charges per area of bound charge on the film face. In a gate stack
    eps0*eps_f*E_f = e*(N_s + N_t - N_P),   eps0*eps_i*E_i = e*N_s,
    e*N_s = (P - e*N_t + C_f*V) / (1 + C_f/C_i).
Symbols: E_f, E_i  fields in ferroelectric film and interlayer (gate to channel)
         N_s       negative charges per area in the semiconductor
         N_t       electrons per area trapped at the film/interlayer boundary
         V         voltage across the two insulators; C = eps0*eps/thickness
Internal units are SI; printed units are engineering units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, quad

e, eps0, kB = const.e, const.epsilon_0, const.k
PER_CM2 = 1e4       # 1/cm2 in 1/m2
UC_CM2 = 1e-2       # uC/cm2 in C/m2
MV_CM = 1e8         # MV/cm in V/m
NM = 1e-9

# Chosen inputs; material parameters are rough typical values
P_r = 20 * UC_CM2
N_inv = 1e13 * PER_CM2
t_f, eps_f, E_c = 10 * NM, 30.0, 1 * MV_CM
t_i, eps_i, E_bd = 1 * NM, 3.9, 10 * MV_CM
eps_si, N_A, n_i, T = 11.7, 1e24, 1e16, 300.0

# Conversion
N_P = P_r / e
ratio = N_P / N_inv

# Unit check on a 100 nm square: coulombs -> moles -> particles
# (the Faraday constant is e times the Avogadro constant)
patch_area = (100 * NM) ** 2
faraday = const.physical_constants["Faraday constant"][0]
patch_count = 20e-6 * (100e-7) ** 2 / faraday * const.N_A
assert abs(patch_count / (N_P * patch_area) - 1) < 1e-8

# Bound charge: potential of a disc filled with dipoles against two charged
# faces of density +P and -P (lengths in nm, potential in units P*nm/eps0)
R, L, z = 30.0, 10.0, 15.0
dipoles, _ = dblquad(
    lambda rho, s: 0.5 * rho * (z - s) / (rho**2 + (z - s)**2) ** 1.5,
    0, L, 0, R)


def charged_disc(distance):
    return 0.5 * (np.hypot(R, distance) - distance)


faces = charged_disc(z - L) - charged_disc(z)
assert abs(dipoles / faces - 1) < 1e-7


def solve_gauss(voltage, polarization, trapped, film_cells, layer_cells):
    """Discrete Gauss law with fixed end potentials; returns E and D by cell."""
    h = 0.1 * NM
    n = film_cells + layer_cells
    is_film = np.arange(n) < film_cells
    eps = eps0 * np.where(is_film, eps_f, eps_i)
    pol = np.where(is_film, polarization, 0.0)
    matrix = np.zeros((n + 1, n + 1))
    rhs = np.zeros(n + 1)
    matrix[0, 0] = matrix[n, n] = 1.0
    rhs[0] = voltage
    for k in range(1, n):
        scale = h / eps0
        matrix[k, k - 1] = -eps[k - 1] / h * scale
        matrix[k, k] = (eps[k - 1] + eps[k]) / h * scale
        matrix[k, k + 1] = -eps[k] / h * scale
        sheet = -e * trapped if k == film_cells else 0.0
        rhs[k] = (sheet - pol[k] + pol[k - 1]) * scale
    potential = np.linalg.solve(matrix, rhs)
    field = -np.diff(potential) / h
    return field, eps * field + pol


# Shorted metal capacitor: zero field, plate charge equal to P_r
field, disp = solve_gauss(0.0, P_r, 0.0, 100, 0)
assert np.max(np.abs(field)) < 1e-6 * MV_CM
assert np.allclose(disp, P_r, rtol=1e-9)

C_f, C_i = eps0 * eps_f / t_f, eps0 * eps_i / t_i


def semiconductor_count(voltage, polarization, trapped):
    free = polarization - e * trapped + C_f * voltage
    return free / (1 + C_f / C_i) / e


# Closed stack formula against the discrete solution, several cases
for volts, pol, trap in [(0, P_r, 0), (1.5, P_r, 8e17), (-2, -P_r, 3e17)]:
    field, disp = solve_gauss(volts, pol, trap, 100, 10)
    count = semiconductor_count(volts, pol, trap)
    assert abs(disp[-1] / (e * count) - 1) < 1e-8
    film_field = e * (count + trap - pol / e) / (eps0 * eps_f)
    assert abs(field[0] / film_field - 1) < 1e-8

# Shorted stack without traps, polarization held at P_r
N_short = semiconductor_count(0.0, P_r, 0.0)
Ei_short = e * N_short / (eps0 * eps_i)
Ef_short = (e * N_short - P_r) / (eps0 * eps_f)
assert Ei_short > E_bd and abs(Ef_short) > E_c

# Full mirroring of P_r in the semiconductor, and the breakdown cap
Ei_full = P_r / (eps0 * eps_i)
N_cap = eps0 * eps_i * E_bd / e
assert Ei_full > E_bd and N_inv < N_cap < N_P

# Depletion charge at the onset of strong inversion
kT_e = kB * T / e
psi_s = 2 * kT_e * np.log(N_A / n_i)
N_dep = np.sqrt(2 * eps0 * eps_si * N_A * psi_s / e)
# Check keeping the holes: E_s^2 = (2/eps) * integral of charge over potential
hole_integral, _ = quad(lambda p: e * N_A * (1 - np.exp(-p / kT_e)), 0, psi_s)
N_dep_holes = np.sqrt(2 * eps0 * eps_si * hole_integral) / e
# The abrupt depletion edge omits a relative correction of about kT/(2 e psi_s)
assert abs(N_dep / N_dep_holes - 1) < 0.02

# Semiconductor holding N_inv electrons plus the depletion charge, which is
# kept at its onset value although it is slightly larger at this density.
# P is held at P_r: N_t_min assumes an ideal square loop, since a real loop
# has lost most of its switchable polarization at an opposing field E_c
N_s = N_inv + N_dep
Ei_inv = e * N_inv / (eps0 * eps_i)
Ei_s = e * N_s / (eps0 * eps_i)
Ef_no_trap = e * (N_s - N_P) / (eps0 * eps_f)
N_t_zero = N_P - N_s
N_coercive = eps0 * eps_f * E_c / e
N_t_min = N_t_zero - N_coercive
assert Ei_s < E_bd and abs(Ef_no_trap) > E_c and N_t_min > 0

# Each trap density must reproduce its film field and N_s in the full solution
for trap, target in [(N_t_zero, 0.0), (N_t_min, -E_c), (0.0, Ef_no_trap)]:
    volts = target * t_f + Ei_s * t_i
    field, disp = solve_gauss(volts, P_r, trap, 100, 10)
    assert abs(field[0] - target) < 1e-6 * MV_CM
    assert abs(disp[-1] / (e * N_s) - 1) < 1e-8

# Silicon band bending takes voltage from the insulators of the shorted stack.
# psi_s is only the onset value; at this silicon charge the bending is larger,
# about 1.5 to 1.9 V, so N_bent and its interlayer field are upper estimates
N_bent = semiconductor_count(-psi_s, P_r, 0.0)
bending_change = 1 - N_bent / N_short
assert e * N_bent / (eps0 * eps_i) > E_bd
Ef_bent = (e * N_bent - P_r) / (eps0 * eps_f)
assert abs(Ef_bent) > E_c


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (material values rough)")
show("elementary charge", e, "C", 7)
show("remanent polarization P_r", P_r / UC_CM2, "uC/cm2")
show("inversion density", N_inv / PER_CM2, "1/cm2")
show("film thickness", t_f / NM, "nm")
show("film background permittivity", eps_f, "(relative)")
show("coercive field", E_c / MV_CM, "MV/cm")
show("interlayer thickness", t_i / NM, "nm")
show("interlayer permittivity", eps_i, "(relative)")
show("interlayer breakdown field", E_bd / MV_CM, "MV/cm")
show("silicon permittivity", eps_si, "(relative)")
show("acceptor density", N_A / 1e6, "1/cm3")
show("intrinsic density", n_i / 1e6, "1/cm3")
show("temperature", T, "K")
print("CONVERSION")
show("N_P = P_r/e", N_P / PER_CM2, "1/cm2")
show("N_P", N_P * NM**2, "1/nm2")
show("area per charge, polarization", 1 / (N_P * NM**2), "nm2")
show("area per charge, inversion", 1 / (N_inv * NM**2), "nm2")
show("ratio N_P / inversion density", ratio, "")
show("inversion density as charge", e * N_inv / UC_CM2, "uC/cm2")
show("change on full reversal, 2 P_r/e", 2 * N_P / PER_CM2, "1/cm2")
show("charges on a 100 nm square", patch_count, "")
show("dipole disc potential", dipoles, "P nm/eps0", 7)
show("charged faces potential", faces, "P nm/eps0", 7)
print("LIMITS OF THE COMPARISON")
show("interlayer field, all P_r mirrored", Ei_full / MV_CM, "MV/cm")
show("interlayer field, inversion only", Ei_inv / MV_CM, "MV/cm")
show("breakdown cap on N_s", N_cap / PER_CM2, "1/cm2")
show("N_P / breakdown cap", N_P / N_cap, "")
print("SHORTED STACK, NO TRAPS, P HELD AT P_r")
show("capacitance ratio C_f/C_i", C_f / C_i, "")
show("N_s", N_short / PER_CM2, "1/cm2")
show("interlayer field", Ei_short / MV_CM, "MV/cm")
show("film field", Ef_short / MV_CM, "MV/cm")
show("band bending at inversion onset", psi_s, "V")
show("drop of N_s with onset bending", 100 * bending_change, "%", 3)
show("interlayer field with onset bending", e * N_bent / (eps0 * eps_i) / MV_CM,
     "MV/cm")
show("film field with onset bending", Ef_bent / MV_CM, "MV/cm")
print("CHANNEL WITH THE STATED INVERSION DENSITY, P HELD AT P_r")
show("depletion charge density at inversion onset", N_dep / PER_CM2, "1/cm2")
show("same, holes kept", N_dep_holes / PER_CM2, "1/cm2")
show("N_s = inversion + depletion", N_s / PER_CM2, "1/cm2")
show("interlayer field", Ei_s / MV_CM, "MV/cm")
show("interlayer voltage", Ei_s * t_i, "V")
show("film field without traps", Ef_no_trap / MV_CM, "MV/cm")
show("N_t for zero film field", N_t_zero / PER_CM2, "1/cm2")
show("N_t / N_P for zero film field", N_t_zero / N_P, "")
show("allowance eps0 eps_f E_c/e", N_coercive / PER_CM2, "1/cm2")
show("N_t at opposing coercive field, square loop", N_t_min / PER_CM2, "1/cm2")
print("checks complete")
```

Output:

```
INPUTS (material values rough)
elementary charge: 1.602177e-19 C
remanent polarization P_r: 20 uC/cm2
inversion density: 1e+13 1/cm2
film thickness: 10 nm
film background permittivity: 30 (relative)
coercive field: 1 MV/cm
interlayer thickness: 1 nm
interlayer permittivity: 3.9 (relative)
interlayer breakdown field: 10 MV/cm
silicon permittivity: 11.7 (relative)
acceptor density: 1e+18 1/cm3
intrinsic density: 1e+10 1/cm3
temperature: 300 K
CONVERSION
N_P = P_r/e: 1.248e+14 1/cm2
N_P: 1.248 1/nm2
area per charge, polarization: 0.8011 nm2
area per charge, inversion: 10 nm2
ratio N_P / inversion density: 12.48
inversion density as charge: 1.602 uC/cm2
change on full reversal, 2 P_r/e: 2.497e+14 1/cm2
charges on a 100 nm square: 1.248e+04
dipole disc potential: 3.436396 P nm/eps0
charged faces potential: 3.436396 P nm/eps0
LIMITS OF THE COMPARISON
interlayer field, all P_r mirrored: 57.92 MV/cm
interlayer field, inversion only: 4.64 MV/cm
breakdown cap on N_s: 2.155e+13 1/cm2
N_P / breakdown cap: 5.792
SHORTED STACK, NO TRAPS, P HELD AT P_r
capacitance ratio C_f/C_i: 0.7692
N_s: 7.056e+13 1/cm2
interlayer field: 32.74 MV/cm
film field: -3.274 MV/cm
band bending at inversion onset: 0.9524 V
drop of N_s with onset bending: 12.6 %
interlayer field with onset bending: 28.6 MV/cm
film field with onset bending: -3.812 MV/cm
CHANNEL WITH THE STATED INVERSION DENSITY, P HELD AT P_r
depletion charge density at inversion onset: 3.509e+12 1/cm2
same, holes kept: 3.462e+12 1/cm2
N_s = inversion + depletion: 1.351e+13 1/cm2
interlayer field: 6.268 MV/cm
interlayer voltage: 0.6268 V
film field without traps: -6.715 MV/cm
N_t for zero film field: 1.113e+14 1/cm2
N_t / N_P for zero film field: 0.8918
allowance eps0 eps_f E_c/e: 1.658e+13 1/cm2
N_t at opposing coercive field, square loop: 9.474e+13 1/cm2
checks complete
```
